**Oriani's effective diffusivity and hydrogen permeation through nickel with traps**

The program tests D_eff = D_L/(1 + dC_T/dC_L), which becomes D_L C_L/[C_L + C_T(1 − θ_T)] for a dilute lattice and D_L/(1 + S) for nearly empty traps. Here C_L and C_T are the lattice and trapped hydrogen concentrations, θ_T is the trap occupancy, D_L is the lattice diffusivity, and S = K N_T/N_L combines the trap constant K with the site densities. The program asserts that the occupancy law agrees with a canonical sum over arrangements, that D_eff agrees with numerical inversion of the total concentration, and that the dilute limit agrees with a three-dimensional lattice walk up to a correction of the order of the trap fraction. It also asserts that simulated membrane transients reproduce the time-lag formula, with fast and with slow traps. For the rough nickel parameters, D_eff rises from 7.2×10⁻¹¹ cm²/s with empty traps to 9.3×10⁻¹⁰ cm²/s at a lattice occupancy of 10⁻⁴. The time lag of a 25 µm membrane falls from 1.43×10⁴ s to 3.43×10³ s when the entry occupancy is raised from 10⁻⁷ to 10⁻⁴. The output also gives estimates of neglected effects, among which an assumed 0.03 eV spread of binding energies lengthens the low-occupancy lag by a factor of 1.84. In the program the membrane thickness is called L.

## Numerical check

```python
"""
Hydrogen diffusion with saturable traps in local equilibrium (Oriani).
Result under test:
    D_eff = D_L / (1 + dC_T/dC_L)
          = D_L C_L / (C_L + C_T (1 - theta_T))      for theta_L << 1
          -> D_L / (1 + S), S = K N_T/N_L            for K theta_L << 1
C_L, C_T: lattice and trapped hydrogen; N_L, N_T: site densities;
theta = C/N: occupancies; K = exp(E_b/kT): trap equilibrium constant;
D_L: lattice diffusivity. Membrane time is scaled by L^2/D_L, position by L,
and exit flux by its steady value D_L C_L(entry)/L.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln

# Rough typical inputs for electrodeposited nickel
temperature = 298.15                 # K
lattice_parameter = 0.352e-7         # cm
D_lattice = 1.0e-9                   # cm2/s at the temperature above
migration_energy = 0.41              # eV
binding_energy = 0.30                # eV
N_trap = 1.0e19                      # cm^-3
thickness = 25.0e-4                  # cm
theta_low, theta_high = 1.0e-7, 1.0e-4

k_eV = constants.k / constants.e
kT = k_eV * temperature
N_lattice = 4.0 / lattice_parameter**3
site_ratio = N_trap / N_lattice
K = np.exp(binding_energy / kT)
S = K * site_ratio
D_low = D_lattice / (1.0 + S)
diffusion_time = thickness**2 / D_lattice


def trap_occupancy(theta, equilibrium_constant=K):
    return equilibrium_constant * theta / (
        1.0 - theta + equilibrium_constant * theta)


def oriani_diffusivity(theta):
    """Dilute-lattice form, written with concentrations."""
    filled = theta * K / (1.0 + K * theta)
    C_L, C_T = N_lattice * theta, N_trap * filled
    return D_lattice * C_L / (C_L + C_T * (1.0 - filled))


# --- Occupancy law against an exact canonical sum over arrangements ---
n_lat, n_trap, n_hyd, K_small = 40000, 2000, 1500, 50.0


def log_binomial(n, m):
    return gammaln(n + 1) - gammaln(m + 1) - gammaln(n - m + 1)


n = np.arange(n_hyd + 1)
log_weight = (log_binomial(n_trap, n) + log_binomial(n_lat, n_hyd - n)
              + n * np.log(K_small))
weight = np.exp(log_weight - log_weight.max())
mean_trapped = np.sum(n * weight) / np.sum(weight)
canonical_trap = mean_trapped / n_trap
law_trap = trap_occupancy((n_hyd - mean_trapped) / n_lat, K_small)
assert abs(canonical_trap - law_trap) < 2e-3   # finite-size correction


# --- D_eff from numerical inversion of total hydrogen ---
def total_per_site(theta):
    return theta + site_ratio * trap_occupancy(theta)


def lattice_from_total(total):
    return brentq(lambda y: total_per_site(y) - total, 0.0, total,
                  xtol=1e-20, rtol=1e-14)


for theta in (1e-8, 1e-6, 1e-5, 1e-4, 1e-2, 0.1):
    total = total_per_site(theta)
    step = 1e-4 * total
    slope = (lattice_from_total(total + step)
             - lattice_from_total(total - step)) / (2.0 * step)
    filled = trap_occupancy(theta)
    general = 1.0 / (1.0 + site_ratio * filled * (1.0 - filled)
                     / (theta * (1.0 - theta)))
    assert abs(slope / general - 1.0) < 1e-5
    if theta <= 1e-4:
        assert abs(D_lattice * slope / oriani_diffusivity(theta) - 1) < 1e-3


# --- Dilute limit from a three-dimensional walk among energy wells ---
def walk_diffusivity(side, trap_sites, depth_factor, wave_number=1e-3):
    """Slowest Bloch decay rate / q^2; free-lattice diffusivity is 1."""
    size = side**3
    well = np.ones(size)
    well[trap_sites] = depth_factor
    matrix = np.diag(6.0 / well).astype(complex)
    for x in range(side):
        for y in range(side):
            for z in range(side):
                i = (x * side + y) * side + z
                neighbours = (
                    (((x + 1) % side * side + y) * side + z, wave_number),
                    ((x * side + (y + 1) % side) * side + z, 0.0),
                    ((x * side + y) * side + (z + 1) % side, 0.0))
                for j, phase in neighbours:
                    hop = np.exp(1j * phase) / np.sqrt(well[i] * well[j])
                    matrix[i, j] -= hop
                    matrix[j, i] -= np.conj(hop)
    return np.linalg.eigvalsh(matrix)[0] / wave_number**2


walk_traps, walk_K, walk_side = [7, 88], 200.0, 5
walk_fraction = len(walk_traps) / walk_side**3
walk_S = walk_K * walk_fraction / (1.0 - walk_fraction)
walk_ratio = walk_diffusivity(walk_side, walk_traps, walk_K) * (1.0 + walk_S)
# Wells also serve as path sites here, a correction of order their fraction.
assert abs(walk_ratio - 1.0) < 1.5 * walk_fraction
assert abs(walk_ratio * (1.0 - walk_fraction) - 1.0) < 1e-4

# --- Membrane transients, with and without finite trap kinetics ---
jump_distance = lattice_parameter / np.sqrt(2.0)
jump_rate = 6.0 * D_lattice / jump_distance**2
release_rate = jump_rate / K
release_scaled = release_rate * diffusion_time
capture_length = np.sqrt(D_lattice / (jump_rate * site_ratio))


def permeate(entry_theta, release, times, cells=100, end=60.0):
    """release=None imposes equilibrium. Returns fluxes, lag, end flux."""
    m, h = cells - 1, 1.0 / cells
    beta, a = site_ratio / entry_theta, K * entry_theta
    laplace = sparse.diags([np.ones(m - 1), -2.0 * np.ones(m),
                            np.ones(m - 1)], [-1, 0, 1], format="csr") / h**2
    source = np.zeros(m)
    source[0] = 1.0 / h**2
    exit_row = sparse.csr_matrix(([-1.0 / h], ([0], [m - 1])), shape=(1, m))
    zero_corner = sparse.csr_matrix((1, 1))

    def rhs(t, state):
        u, v = state[:m], state[m:2 * m]
        curvature = laplace @ u + source
        if release is None:
            dv = np.zeros(m)
            du = curvature / (1.0 + beta * a / (1.0 + a * u)**2)
        else:
            dv = release * (a * u * (1.0 - v) - v)
            du = curvature - beta * dv
        return np.concatenate([du, dv, [1.0 - u[-1] / h]])

    def jacobian(t, state):
        u, v = state[:m], state[m:2 * m]
        if release is None:
            R = 1.0 + beta * a / (1.0 + a * u)**2
            R_slope = -2.0 * beta * a**2 / (1.0 + a * u)**3
            curvature = laplace @ u + source
            uu = (sparse.diags(1.0 / R) @ laplace
                  - sparse.diags(curvature * R_slope / R**2))
            uv = vu = vv = sparse.csr_matrix((m, m))
        else:
            vu = sparse.diags(release * a * (1.0 - v))
            vv = sparse.diags(-release * (1.0 + a * u))
            uu, uv = laplace - beta * vu, -beta * vv
        return sparse.bmat([[uu, uv, None], [vu, vv, None],
                            [exit_row, None, zero_corner]], format="csc")

    answer = solve_ivp(rhs, (0.0, end), np.zeros(2 * m + 1), method="BDF",
                       jac=jacobian, t_eval=np.append(times, end),
                       rtol=1e-6, atol=1e-9)
    assert answer.success
    flux = answer.y[m - 1] / h
    return flux[:-1], answer.y[-1, -1], flux[-1]


def storage_integral(a):
    return 0.5 + 1.0 / a - (1.0 + a) * np.log1p(a) / a**2


def lag_scaled(entry_theta):
    return (1.0 + 6.0 * site_ratio / entry_theta
            * storage_integral(K * entry_theta)) / 6.0


times_high = np.linspace(0.02, 2.0, 100)
times_low = np.linspace(0.2, 8.0, 100)
flux_eq, lag_eq, end_eq = permeate(theta_high, None, times_high)
flux_kin, lag_kin, end_kin = permeate(theta_high, release_scaled, times_high)
flux_slow, lag_slow, end_slow = permeate(theta_high, 1.0, times_high)
flux_dil, lag_dil, end_dil = permeate(theta_low, release_scaled, times_low)

lag_high, lag_low = lag_scaled(theta_high), lag_scaled(theta_low)
for simulated in (lag_eq, lag_kin, lag_slow):
    assert abs(simulated / lag_high - 1.0) < 2e-3   # grid error
assert abs(lag_dil / lag_low - 1.0) < 2e-3
equilibrium_error = np.max(np.abs(flux_kin - flux_eq))
slow_error = np.max(np.abs(flux_slow - flux_eq))
assert equilibrium_error < 2e-3 and slow_error > 0.05

order = np.arange(1, 201)[:, None]
series = 1.0 + 2.0 * np.sum((-1.0)**order * np.exp(
    -order**2 * np.pi**2 * times_low / (1.0 + S)), axis=0)
constant_D_error = np.max(np.abs(flux_dil - series))
assert constant_D_error < 2.0 * K * theta_low   # first occupancy correction

# D_eff placed inside the outer derivative of the lattice equation
false_flux = quad(lambda u: oriani_diffusivity(u * theta_high) / D_lattice,
                  0.0, 1.0)[0]
assert max(abs(end_eq - 1), abs(end_kin - 1), abs(end_dil - 1)) < 1e-4
assert abs(end_kin - false_flux) > 0.1

# --- Width of the constant-diffusivity regime ---
theta_five = brentq(lambda y: oriani_diffusivity(y) / D_low - 1.05,
                    1e-12, 1e-5, xtol=1e-18)
theta_five_linear = 0.05 * (1.0 + S) / (2.0 * K * S)
assert abs(theta_five_linear / theta_five - 1.0) < 0.1
assert abs(oriani_diffusivity(1e-12) / D_low - 1.0) < 1e-6
assert abs(oriani_diffusivity(1e-2) / D_lattice - 1.0) < 1e-3


# --- Temperature dependence ---
def dilute_diffusivity(T):
    lattice = D_lattice * np.exp(-migration_energy / k_eV
                                 * (1.0 / T - 1.0 / temperature))
    return lattice / (1.0 + site_ratio * np.exp(binding_energy / (k_eV * T)))


dT = 0.01
activation = k_eV * temperature**2 * (
    np.log(dilute_diffusivity(temperature + dT))
    - np.log(dilute_diffusivity(temperature - dT))) / (2.0 * dT)
assert abs(activation - migration_energy
           - binding_energy * S / (1.0 + S)) < 1e-5

# --- Neglected effects; the inputs here are rough assumptions ---
energy_spread = 0.03                 # eV, standard deviation
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()
K_spread = K * np.exp(energy_spread * nodes / kT)
spread_factor = np.sum(weights * K_spread) / K
assert abs(spread_factor / np.exp(0.5 * (energy_spread / kT)**2) - 1) < 1e-8


def spread_lag_ratio(entry_theta):
    stored = np.sum(weights * storage_integral(K_spread * entry_theta))
    return (1.0 / 6.0 + site_ratio / entry_theta * stored) / lag_scaled(
        entry_theta)


quantum_lattice, quantum_trap = 0.10, 0.08   # eV, vibrational quanta
levels = np.arange(200)
vibration_factor = (np.sum(np.exp(-levels * quantum_trap / kT))
                    / np.sum(np.exp(-levels * quantum_lattice / kT)))**3
grain_nm, boundary_nm, boundary_D_ratio = 1000.0, 0.5, 100.0
boundary_flux = 2.0 * boundary_nm / grain_nm * boundary_D_ratio


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("temperature", temperature, "K", 5)
show("thermal energy kT", kT, "eV")
show("nickel lattice parameter", lattice_parameter * 1e7, "nm")
show("lattice diffusivity D_L", D_lattice, "cm2/s")
show("migration energy", migration_energy, "eV")
show("trap binding energy", binding_energy, "eV")
show("lattice site density N_L", N_lattice, "cm^-3")
show("trap density N_T", N_trap, "cm^-3")
show("membrane thickness", thickness * 1e4, "um")
show("equilibrium constant K", K)
show("trapping strength S", S)
show("low-occupancy diffusivity", D_low, "cm2/s")
for theta in (1e-8, 1e-7, 1e-6, 1e-5, 1e-4, 1e-3):
    print(f"theta_L {theta:.0e}: theta_T {trap_occupancy(theta):.4g}, "
          f"D_eff {oriani_diffusivity(theta):.4g} cm2/s")
show("theta_L where D_eff is 5% above low limit", theta_five)
show("same, first-order estimate", theta_five_linear)
show("trap occupancy there", trap_occupancy(theta_five))
show("diffusion time L^2/D_L", diffusion_time, "s")
show("time lag without traps", diffusion_time / 6.0, "s")
for name, theta, lag, simulated in (
        ("low", theta_low, lag_low, lag_dil),
        ("high", theta_high, lag_high, lag_kin)):
    print(f"{name} entry: theta_0 {theta:.0e}, K theta_0 {K * theta:.4g}")
    show(f"{name} entry, time lag formula", lag * diffusion_time, "s")
    show(f"{name} entry, time lag simulated", simulated * diffusion_time, "s")
    show(f"{name} entry, apparent D", D_lattice / (6.0 * lag), "cm2/s")
show("slow traps, high entry, simulated lag", lag_slow * diffusion_time, "s")
show("slow-trap release rate used", 1.0 / diffusion_time, "1/s")
show("max flux error, equilibrium vs kinetic", equilibrium_error, "", 2)
show("max flux error, equilibrium vs slow traps", slow_error, "", 3)
show("max flux error, constant D at low entry", constant_D_error, "", 2)
show("false / true steady flux, high entry", false_flux)
print(f"canonical / law trap occupancy: {canonical_trap:.5f} / {law_trap:.5f}")
print(f"3D walk D / Oriani D: {walk_ratio:.4f} "
      f"(trap fraction {walk_fraction:.3f})")
show("mean release time", 1.0 / release_rate, "s", 3)
show("capture length, ignoring revisited sites", capture_length * 1e7, "nm", 3)
show("largest lattice blocking theta_L", theta_high)
show("trap-neighbour chance 12 N_T/N_L", 12.0 * site_ratio, "", 3)
show("assumed binding-energy spread", energy_spread, "eV")
show("mean K factor from spread", spread_factor)
show("lag factor from spread, low entry", spread_lag_ratio(theta_low))
show("lag factor from spread, high entry", spread_lag_ratio(theta_high))
print(f"assumed quanta lattice/trap: {quantum_lattice}/{quantum_trap} eV")
show("K factor from vibrational levels", vibration_factor)
print(f"assumed grain {grain_nm:g} nm, boundary {boundary_nm:g} nm, "
      f"D ratio {boundary_D_ratio:g}")
show("boundary flux / lattice flux", boundary_flux)
show("apparent activation energy, low limit", activation, "eV")
show("low-limit D factor for +10 K",
     dilute_diffusivity(temperature + 10.0) / D_low)
print("done: every assertion held")
```

Printed output:

```
temperature: 298.15 K
thermal energy kT: 0.02569 eV
nickel lattice parameter: 0.352 nm
lattice diffusivity D_L: 1e-09 cm2/s
migration energy: 0.41 eV
trap binding energy: 0.3 eV
lattice site density N_L: 9.171e+22 cm^-3
trap density N_T: 1e+19 cm^-3
membrane thickness: 25 um
equilibrium constant K: 1.178e+05
trapping strength S: 12.84
low-occupancy diffusivity: 7.225e-11 cm2/s
theta_L 1e-08: theta_T 0.001176, D_eff 7.24e-11 cm2/s
theta_L 1e-07: theta_T 0.01164, D_eff 7.383e-11 cm2/s
theta_L 1e-06: theta_T 0.1054, D_eff 8.867e-11 cm2/s
theta_L 1e-05: theta_T 0.5408, D_eff 2.697e-10 cm2/s
theta_L 1e-04: theta_T 0.9217, D_eff 9.271e-10 cm2/s
theta_L 1e-03: theta_T 0.9916, D_eff 9.991e-10 cm2/s
theta_L where D_eff is 5% above low limit: 2.267e-07
same, first-order estimate: 2.288e-07
trap occupancy there: 0.026
diffusion time L^2/D_L: 6250 s
time lag without traps: 1042 s
low entry: theta_0 1e-07, K theta_0 0.01178
low entry, time lag formula: 1.434e+04 s
low entry, time lag simulated: 1.434e+04 s
low entry, apparent D: 7.264e-11 cm2/s
high entry: theta_0 1e-04, K theta_0 11.78
high entry, time lag formula: 3428 s
high entry, time lag simulated: 3428 s
high entry, apparent D: 3.038e-10 cm2/s
slow traps, high entry, simulated lag: 3428 s
slow-trap release rate used: 0.00016 1/s
max flux error, equilibrium vs kinetic: 4.3e-06
max flux error, equilibrium vs slow traps: 0.366
max flux error, constant D at low entry: 0.0031
false / true steady flux, high entry: 0.6881
canonical / law trap occupancy: 0.44031 / 0.44022
3D walk D / Oriani D: 1.0163 (trap fraction 0.016)
mean release time: 0.0122 s
capture length, ignoring revisited sites: 9.73 nm
largest lattice blocking theta_L: 0.0001
trap-neighbour chance 12 N_T/N_L: 0.00131
assumed binding-energy spread: 0.03 eV
mean K factor from spread: 1.977
lag factor from spread, low entry: 1.845
lag factor from spread, high entry: 0.97
assumed quanta lattice/trap: 0.1/0.08 eV
K factor from vibrational levels: 1.077
assumed grain 1000 nm, boundary 0.5 nm, D ratio 100
boundary flux / lattice flux: 0.1
apparent activation energy, low limit: 0.6883 eV
low-limit D factor for +10 K: 2.373
done: every assertion held
```
